# Electron Cooling by Phonons in the Two-Temperature Model: verification in Python

```python
"""
Electron cooling by phonons in the two-temperature model.
Results under test (theta = k_B T, energies in eV, lengths in angstrom):
  high temperature: hbar*gamma = 3 lambda <W^2> / (pi theta_e),
      where d(theta_e)/dt = -gamma (theta_e - theta_L);
  low temperature:  hbar*P = 96 pi zeta(5) N_F b (theta_e^5 - theta_L^5),
      where the Eliashberg function is a2F(W) = b W^2 at small W.
W: phonon energy; N_F: density of states per spin and volume;
P: power lost by the electrons per volume; lambda = 2 int a2F/W dW;
<W^n> = (2/lambda) int a2F W^(n-1) dW.
Model: free electrons, longitudinal phonons W = c q with c = hbar*s,
deformation constant D, modulus K = (mass density)*s^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

HBAR = const.hbar / const.e                          # eV s
KB = const.k / const.e                               # eV/K
H2M = const.hbar**2 / const.m_e / const.e * 1e20     # hbar^2/m, eV A^2
TO_SI = const.e * 1e30 / HBAR                        # eV^2/A^3 -> W/m^3
Z5 = zeta(5)

# round model parameters
kF, D, c, K = 1.5, 6.0, 0.03, 0.5
EF = H2M * kF**2 / 2
NF = kF / (2 * np.pi**2 * H2M)
density = kF**3 / (3 * np.pi**2)
WD = c * (6 * np.pi**2 * density)**(1 / 3)           # one ion per electron
b = D**2 / (8 * np.pi**2 * H2M * kF * K * c**2)
nodes, weights = np.polynomial.legendre.leggauss(120)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def gauss(x, width):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def debye(W):
    return b * W**2


def bose(W, theta):
    if theta == 0:
        return np.zeros_like(W)
    x = W / theta
    return np.exp(-x) / (-np.expm1(-x))


def phonon_grid(theta, wmax):
    top = min(wmax, 60 * theta)
    return 0.5 * top * (nodes + 1), 0.5 * top * weights


def power(te, tl, spectrum=debye, wmax=WD):
    """hbar * power density from the difference of Bose functions."""
    W, w = phonon_grid(max(te, tl), wmax)
    return 4 * np.pi * NF * np.sum(
        w * spectrum(W) * W**2 * (bose(W, te) - bose(W, tl)))


def collision_power(te, tl, spectrum=debye, wmax=WD):
    """hbar * power density from the energy-resolved collision integral."""
    W, w = phonon_grid(te, wmax)
    e = np.linspace(-110 * te, 110 * te, 4401)
    E = e[:, None]
    f, h = expit(-E / te), expit(E / te)
    fu, hu = expit(-(E + W) / te), expit((E + W) / te)
    fd, hd = expit(-(E - W) / te), expit((E - W) / te)
    n = bose(W, tl)
    gain = h * (fu * (n + 1) + fd * n)
    loss = f * (hd * (n + 1) + hu * n)
    dfdt = 2 * np.pi * (gain - loss) @ (w * spectrum(W))
    step = e[1] - e[0]
    imbalance = abs(dfdt.sum()) / np.abs(dfdt).sum()
    return -2 * NF * step * np.sum(e * dfdt), imbalance


def surface_integral(q, shift):
    """int d3k/(2pi)^3 delta(e_k-EF) delta(e_{k+q}-EF-shift), broadened."""
    width = 0.05
    k = np.linspace(kF - 0.05, kF + 0.05, 201)[:, None]
    mu = np.linspace(-1, 1, 2001)[None, :]
    ek = H2M * k**2 / 2
    ekq = ek + H2M * (k * q * mu + q**2 / 2)
    val = k**2 * gauss(ek - EF, width) * gauss(ekq - EF - shift, width)
    return val.sum() * (k[1, 0] - k[0, 0]) * (mu[0, 1] - mu[0, 0]) \
        / (4 * np.pi**2)


# Fermi-surface geometry, with and without the phonon energy
q0 = 0.7
surface_formula = 1 / (4 * np.pi**2 * H2M**2 * q0)
assert close(surface_integral(q0, 0.0), surface_formula, 1e-4)
assert close(surface_integral(q0, c * q0), surface_formula, 1e-4)
assert surface_integral(3.2, 0.0) < 1e-8 * surface_formula

# Eliashberg function from its definition
kgrid = np.linspace(kF - 0.05, kF + 0.05, 2001)
NF_num = np.sum(kgrid**2 * gauss(H2M * kgrid**2 / 2 - EF, 0.05)) \
    * (kgrid[1] - kgrid[0]) / (2 * np.pi**2)
assert close(NF_num, NF, 1e-4)
W0 = c * q0
qs = q0 * (1 + np.linspace(-0.06, 0.06, 25))
a2F_num = sum(q**2 / (2 * np.pi**2) * D**2 * c * q / (2 * K)
              * surface_integral(q, W0) * gauss(W0 - c * q, 0.01 * W0)
              for q in qs) * (qs[1] - qs[0]) / NF_num
b_num = a2F_num / W0**2
assert close(b_num, b, 1e-3)      # finite broadening costs about 1e-4

# collision integral against the Bose-difference formula
hot_e, hot_l = 0.1, 0.025
cold_e, cold_l = 4e-4, 2e-4
for te, tl in ((hot_e, hot_l), (cold_e, cold_l)):
    direct, imbalance = collision_power(te, tl)
    assert close(direct, power(te, tl), 1e-7)
    assert imbalance < 1e-9

# electronic heat capacity from free electrons at fixed density
kk = np.linspace(0, 2.5, 20001)
ee = H2M * kk**2 / 2


def fermi_sum(values, mu, theta):
    y = kk**2 * values * expit((mu - ee) / theta) / np.pi**2
    return np.sum(0.5 * (y[1:] + y[:-1])) * (kk[1] - kk[0])


def electron_energy(theta):
    mu = brentq(lambda m: fermi_sum(1.0, m, theta) - density,
                EF - 0.5, EF + 0.5, xtol=1e-13)
    return fermi_sum(ee, mu, theta)


def heat_capacity(theta):
    return 2 * np.pi**2 / 3 * NF * theta


C_num = (electron_energy(0.105) - electron_energy(0.095)) / 0.01
assert close(C_num, heat_capacity(0.1), 2e-3)


# moments and the high-temperature law
def moments(spectrum, wmax):
    W = 0.5 * wmax * (nodes + 1)
    w = 0.5 * wmax * weights
    lam = 2 * np.sum(w * spectrum(W) / W)
    m2 = 2 * np.sum(w * spectrum(W) * W) / lam
    m4 = 2 * np.sum(w * spectrum(W) * W**3) / lam
    return lam, m2, m4


def allen(te, lam, m2):
    return 3 * lam * m2 / (np.pi * te)


def peak(W):
    return 0.3 * np.exp(-((W - 0.03) / 0.003)**2)


lam, m2, m4 = moments(debye, WD)
assert close(lam, b * WD**2, 1e-10)
assert close(m2, WD**2 / 2, 1e-10) and close(m4, WD**4 / 3, 1e-10)
for spec, wmax in ((debye, WD), (peak, 0.06)):
    l_, m2_, m4_ = moments(spec, wmax)
    te, tl = 0.5, 0.35
    rate = power(te, tl, spec, wmax) / heat_capacity(te) / (te - tl)
    ratio = rate / allen(te, l_, m2_)
    assert close(ratio, 1.0, 3e-3)
    assert close((1 - ratio) * 12 * te * tl * m2_ / m4_, 1.0, 3e-3)


# low-temperature law
def fifth_power(te, tl):
    return 96 * np.pi * Z5 * NF * b * (te**5 - tl**5)


assert close(power(cold_e, cold_l), fifth_power(cold_e, cold_l), 1e-8)
material_form = 6 * Z5 * D**2 / (np.pi**3 * H2M**2 * K * c**2) \
    * (cold_e**5 - cold_l**5)
end_to_end = collision_power(cold_e, cold_l, lambda W: b_num * W**2)[0]
assert close(end_to_end, material_form, 1e-3)


def debye_plus_peak(W):
    return debye(W) + peak(W)


lam_peak = moments(debye_plus_peak, WD)[0]
P_peak = power(cold_e, cold_l, debye_plus_peak)
assert lam_peak > 1.2 * lam
assert close(P_peak, power(cold_e, cold_l), 1e-8)

# low-temperature relaxation rate near equilibrium, lattice held at fixed T_L
d = 1e-3 * cold_l
rate_num = power(cold_l + d, cold_l - d) / (2 * d) / heat_capacity(cold_l)
rate_low = 720 * Z5 * b * cold_l**3 / np.pi
assert close(rate_num, rate_low, 1e-5)


# cooling times divided by hbar
def time_full(t0, t1, tl):
    return quad(lambda t: heat_capacity(t) / power(t, tl), t1, t0,
                epsrel=1e-9)[0]


def time_allen(t0, t1, tl):
    a = 3 * lam * m2 / np.pi
    return (t0 - t1 + tl * np.log((t0 - tl) / (t1 - tl))) / a


def time_cold(t0, t1):
    return (t1**-3 - t0**-3) * np.pi / (432 * Z5 * b)


assert close(time_full(0.6, 0.4, 0.3), time_allen(0.6, 0.4, 0.3), 3e-3)
assert close(time_full(cold_e, cold_l, 0.0), time_cold(cold_e, cold_l), 1e-7)

# worked example
g_allen = allen(hot_e, lam, m2)
g_full = power(hot_e, hot_l) / heat_capacity(hot_e) / (hot_e - hot_l)
factor = 1 - m4 / (12 * m2 * hot_e * hot_l)
assert abs(g_full / g_allen - factor) < abs(g_full / g_allen - 1)
P_cold = power(cold_e, cold_l)
sigma = 96 * np.pi * Z5 * NF * b

print(f"Fermi wave number k_F = {kF:.2f} 1/A")
print(f"deformation constant D = {D:.2f} eV")
print(f"hbar * sound speed = {c:.3f} eV A")
print(f"modulus rho s^2 = {K:.2f} eV/A^3")
print(f"Fermi energy = {EF:.4f} eV")
print(f"density of states per spin N_F = {NF:.6f} 1/(eV A^3)")
print(f"Debye energy = {WD:.5f} eV")
print(f"b from formula = {b:.4f} 1/eV^2")
print(f"b from broadened deltas = {b_num:.4f} 1/eV^2")
print(f"lambda = {lam:.5f} (no unit)")
print(f"<W^2> = {m2:.6e} eV^2")
print(f"<W^4> = {m4:.6e} eV^4")
print(f"heat capacity, numeric/Sommerfeld = {C_num/heat_capacity(0.1):.5f}")
print("-- hot case --")
print(f"k_B T_e = {hot_e:.3f} eV, k_B T_L = {hot_l:.3f} eV")
print(f"hbar*gamma, Allen = {g_allen:.6f} eV")
print(f"gamma, Allen = {g_allen/HBAR*1e-12:.4f} 1/ps")
print(f"hbar*gamma, full Bose integral = {g_full:.6f} eV")
print(f"full/Allen = {g_full/g_allen:.5f}")
print(f"factor with first correction = {factor:.5f}")
print(f"cooling {hot_e:.3f} to {hot_e/2:.3f} eV at fixed T_L:")
print(f"  Allen law = {time_allen(hot_e, hot_e/2, hot_l)*HBAR*1e15:.2f} fs")
print(f"  full law = {time_full(hot_e, hot_e/2, hot_l)*HBAR*1e15:.2f} fs")
print("-- cold case --")
print(f"k_B T_e = {cold_e:.1e} eV, k_B T_L = {cold_l:.1e} eV")
print(f"T_e = {cold_e/KB:.3f} K, T_L = {cold_l/KB:.3f} K")
print(f"hbar*P/(theta_e^5-theta_L^5) = {sigma:.4f} 1/(eV^3 A^3)")
print(f"P/(T_e^5-T_L^5) = {sigma*KB**5*TO_SI:.4e} W/(m^3 K^5)")
print(f"hbar*P = {P_cold:.5e} eV^2/A^3")
print(f"P = {P_cold*TO_SI:.5e} W/m^3")
print(f"lambda with added peak = {lam_peak:.5f} (no unit)")
print(f"power with/without peak = {P_peak/P_cold:.8f}")
print(f"hbar*rate near equilibrium at fixed T_L = {rate_low:.5e} eV")
print(f"rate near equilibrium at fixed T_L = {rate_low/HBAR*1e-9:.5f} 1/ns")
print(f"cooling {cold_e:.1e} to {cold_l:.1e} eV, lattice held at zero:")
print(f"  time = {time_cold(cold_e, cold_l)*HBAR*1e9:.4f} ns")
print("full power / fifth-power law, T_L = T_e/2:")
for te in (0.0004, 0.002, 0.004, 0.01, 0.02):
    print(f"  k_B T_e = {te:.4f} eV: {power(te, te/2)/fifth_power(te, te/2):.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
Fermi wave number k_F = 1.50 1/A
deformation constant D = 6.00 eV
hbar * sound speed = 0.030 eV A
modulus rho s^2 = 0.50 eV/A^3
Fermi energy = 8.5725 eV
density of states per spin N_F = 0.009973 1/(eV A^3)
Debye energy = 0.05670 eV
b from formula = 88.6454 1/eV^2
b from broadened deltas = 88.6546 1/eV^2
lambda = 0.28495 (no unit)
<W^2> = 1.607244e-03 eV^2
<W^4> = 3.444309e-06 eV^4
heat capacity, numeric/Sommerfeld = 0.99960
-- hot case --
k_B T_e = 0.100 eV, k_B T_L = 0.025 eV
hbar*gamma, Allen = 0.004373 eV
gamma, Allen = 6.6444 1/ps
hbar*gamma, full Bose integral = 0.004085 eV
full/Allen = 0.93405
factor with first correction = 0.92857
cooling 0.100 to 0.050 eV at fixed T_L:
  Allen law = 116.59 fs
  full law = 128.51 fs
-- cold case --
k_B T_e = 4.0e-04 eV, k_B T_L = 2.0e-04 eV
T_e = 4.642 K, T_L = 2.321 K
hbar*P/(theta_e^5-theta_L^5) = 276.4612 1/(eV^3 A^3)
P/(T_e^5-T_L^5) = 3.1977e+08 W/(m^3 K^5)
hbar*P = 2.74250e-15 eV^2/A^3
P = 6.67560e+11 W/m^3
lambda with added peak = 0.39184 (no unit)
power with/without peak = 1.00000000
hbar*rate near equilibrium at fixed T_L = 1.68530e-07 eV
rate near equilibrium at fixed T_L = 0.25604 1/ns
cooling 4.0e-04 to 2.0e-04 eV, lattice held at zero:
  time = 5.6957 ns
full power / fifth-power law, T_L = T_e/2:
  k_B T_e = 0.0004 eV: 1.00000
  k_B T_e = 0.0020 eV: 1.00000
  k_B T_e = 0.0040 eV: 0.99842
  k_B T_e = 0.0100 eV: 0.66979
  k_B T_e = 0.0200 eV: 0.16128
ALL CHECKS PASSED
```
